# Transverse-momentum filter of a 2 nm oxide barrier, with its first correction

## Result

An electron at the Fermi level of a metal tunnels through a flat oxide film of thickness $d$. The barrier stands $\phi$ above the electron energy, and the oxide has an isotropic effective mass $m$. At fixed total energy the transmission probability depends on the transverse wave vector $k$ as

$$
T(k)\simeq T(0)\,e^{-k^2/w^2},\qquad w=\sqrt{\frac{\kappa_0}{d}},\qquad \kappa_0=\frac{\sqrt{2m\phi}}{\hbar}.
$$

This is the leading result for $\kappa_0d\gg1$ and for electrodes whose Fermi wave vector $k_F$ is much larger than $w$. With the first correction, the wave vector at which $T$ has fallen to $T(0)/e$ is

$$
k_{1/e}\simeq w\left[1+\frac{1}{2\kappa_0 d}\left(\frac14+G\right)\right],
$$

where $G$ comes from the two interfaces and is derived below. For $d=2$ nm, $\phi=3.1$ eV and $m=0.42$ electron masses, $w=1.71\ \text{nm}^{-1}$, or $0.0905$ in atomic units. The correction adds about 2 %.

Under these conditions the width $w$ belongs to the barrier alone; for electrodes with small $k_F$ the interface term $G$ becomes large and negative, and at a Fermi energy of 0.5 eV the exact width for this film is 11 % below $w$. It is also the spread of the transmitted current if the emitting electrode supplies wave vectors well beyond $w$, and the receiving electrode has states to accept them. A metal such as aluminium meets this condition. Silicon electrons in valleys centred at $k=0$ do not, and they are treated as a second case.

## Assumptions and the supply of electrons

The film is uniform in its plane, so the two-component transverse wave vector is conserved; $k$ is its magnitude. "Width" refers to probability per unit area of transverse wave-vector space, not to amplitude. Lengths are in nm, energies in eV and masses in units of the free-electron mass $m_e$. The conversion constant is

$$
C=\frac{2m_e}{\hbar^2}=26.25\ \text{eV}^{-1}\text{nm}^{-2}.
$$

Both electrodes are free-electron metals of mass 1 and Fermi energy 11.7 eV, a rough value for aluminium. Their Fermi wave vector is $k_F=\sqrt{26.25\times11.7}=17.5\ \text{nm}^{-1}$, ten times $w$.

To see that $T(k)$ is the distribution of the current, consider the current incident from occupied states in $d^2k\,dk_z$. It is proportional to $v_z\,dk_z\,d^2k$. At fixed transverse wave vector,

$$
v_z=\frac1\hbar\frac{\partial E}{\partial k_z}
\quad\Longrightarrow\quad
v_z\,dk_z=\frac{dE}{\hbar}.
$$

The velocity cancels the one-dimensional density of states. At a given energy the incident current is therefore uniform over the disc $k<k_F$, and the transmitted current per $d^2k$ is proportional to $T(k)$.

## Leading order

Inside the oxide the wave decays as $e^{-\kappa z}$. The energy measured from the oxide band edge is $-\phi$, so

$$
-\phi=\frac{\hbar^2}{2m}\left(k^2-\kappa^2\right)
\quad\Longrightarrow\quad
\kappa^2=\kappa_0^2+k^2 .
$$

Transverse motion uses up energy that the normal motion then lacks. The effect is that of a barrier raised by $\hbar^2k^2/2m$. The oxide mass appears here, not the electrode mass, because the total energy is fixed.

The dominant factor in the transmission is $e^{-2\kappa d}$. For $k\ll\kappa_0$,

$$
2\kappa d=2\kappa_0d\sqrt{1+\frac{k^2}{\kappa_0^2}}
\simeq2\kappa_0d+\frac{k^2d}{\kappa_0}.
$$

The second term equals one at $k^2=\kappa_0/d=w^2$. For the oxide,

$$
\kappa_0=\sqrt{26.25\times0.42\times3.1}=5.85\ \text{nm}^{-1},
$$

$$
w=\sqrt{\frac{5.846}{2}}=\sqrt{2.923}=1.71\ \text{nm}^{-1}.
$$

In the metal, an electron with $k=w$ travels at an angle $\arcsin(w/k_F)=5.6^\circ$ to the normal and has a transverse kinetic energy of 0.111 eV. In the oxide the same wave vector raises the effective barrier by $0.111/0.42=0.26$ eV.

The small parameter is

$$
\varepsilon=\frac1{\kappa_0d}=\frac1{11.69}=0.0855 .
$$

It equals $w^2/\kappa_0^2$. A thick film thus justifies the small-$k$ expansion by itself, since the wave vectors that matter shrink as $d$ grows.

## The interface factor

The first correction needs the factor in front of the exponential. At each interface $\psi$ and $\psi'/m$ are continuous, the latter with the local mass, so that the current is conserved. Let $q$ be the normal wave vector in the metal, $M$ the metal mass, and

$$
a=\frac qM,\qquad b=\frac\kappa m .
$$

Take a transmitted wave of unit amplitude at $z=d$, where $\psi=1$ and $\psi'/m=ia$. Continuing the solution back through the barrier to $z=0$ gives

$$
\psi(0)=\cosh\kappa d-\frac{ia}{b}\sinh\kappa d,
$$

$$
\frac{\psi'(0)}m=ia\cosh\kappa d-b\sinh\kappa d .
$$

On the left, incident and reflected amplitudes $A$ and $B$ obey $\psi=A+B$ and $\psi'/M=ia(A-B)$. Eliminating $B$,

$$
A=\frac12\left[\psi(0)+\frac{1}{ia}\frac{\psi'(0)}m\right]
=\cosh\kappa d+\frac i2\left(\frac ba-\frac ab\right)\sinh\kappa d .
$$

The electrodes are identical, so $T=1/|A|^2$. With $\cosh^2=1+\sinh^2$ and $1+\frac14(b/a-a/b)^2=\frac14(b/a+a/b)^2$,

$$
T=\left[1+\frac14\left(\frac ba+\frac ab\right)^2\sinh^2\kappa d\right]^{-1}.
$$

For $\kappa d\gg1$, $\sinh^2\kappa d\simeq e^{2\kappa d}/4$, and the leading 1 is negligible. Defining $r=b^2/a^2$,

$$
T\simeq P\,e^{-2\kappa d},\qquad P=\frac{16\,r}{(1+r)^2}.
$$

The neglected terms are exponentially small, whereas the correction sought is of order $\varepsilon$.

At $k=0$ the values are $a=17.52$ and $b=5.846/0.42=13.92$, so $r_0=0.631$ and $P=3.80$. With the exponent $2\kappa_0d=23.38$ this gives $T(0)\simeq2.7\times10^{-10}$, in agreement with the $2.655\times10^{-10}$ from exact matching.

## The first correction

Measure the transverse wave vector by $x=k^2/w^2$. Then $k^2/\kappa_0^2=\varepsilon x$ and $2\kappa_0d=2/\varepsilon$. One further term of the square root gives

$$
2\kappa d=\frac2\varepsilon\left(1+\frac{\varepsilon x}2-\frac{\varepsilon^2x^2}8+\dots\right)
=\frac2\varepsilon+x-\frac{\varepsilon x^2}4+\dots
$$

The interface factor varies through $r$. Since $\ln P=\text{const}+\ln r-2\ln(1+r)$,

$$
\frac{d\ln P}{d\ln r}=1-\frac{2r}{1+r}=\frac{1-r}{1+r}.
$$

The ratio $r$ is proportional to $\kappa^2/q^2=(\kappa_0^2+k^2)/(k_F^2-k^2)$, so to first order

$$
\delta\ln r=\frac{k^2}{\kappa_0^2}+\frac{k^2}{k_F^2}
=\varepsilon x\left(1+\frac{\kappa_0^2}{k_F^2}\right).
$$

Hence $\delta\ln P=\varepsilon Gx$, with

$$
G=\frac{1-r_0}{1+r_0}\left(1+\frac{\kappa_0^2}{k_F^2}\right).
$$

Together,

$$
\ln\frac{T(k)}{T(0)}=-x+\varepsilon\left(Gx+\frac{x^2}4\right)+O(\varepsilon^2).
$$

Set the left side to $-1$ and put $x=1$ in the small term:

$$
x_{1/e}=1+\varepsilon\left(G+\frac14\right).
$$

The square root of this is the corrected width stated at the start.

For the example, $(1-r_0)/(1+r_0)=0.226$ and $\kappa_0^2/k_F^2=0.111$, so $G=0.251$. The interfaces and the curvature of the exponent happen to contribute almost equally. The relative correction is

$$
\frac{0.0855}{2}\,(0.251+0.25)=0.0214,
$$

and $k_{1/e}=1.710\times1.0214=1.747\ \text{nm}^{-1}$. Exact matching gives $1.745\ \text{nm}^{-1}$. At 6 nm, with everything else fixed, the predicted correction is a third as large, 0.0071; the exact width exceeds $w$ by the same 0.0071.

The exponential alone can be treated without expansion. The condition $2d(\kappa-\kappa_0)=1$ means $\kappa=\kappa_0+1/(2d)$. Squaring and subtracting $\kappa_0^2$,

$$
k^2=\frac{\kappa_0}d+\frac1{4d^2},
$$

which gives $1.728\ \text{nm}^{-1}$. The step from 1.728 to 1.745 is due to the interfaces.

The sign of $G$ depends on the electrodes. If $r_0<1$, as here, larger $k$ improves the match between metal and oxide and broadens the distribution. If $r_0>1$ it worsens the match and narrows the distribution. Both statements are relative to the exponential alone. To first order the width falls below $w$ only when $G<-\frac14$; at a Fermi energy of 5.5 eV, $r_0=1.34$ and $G=-0.18$, and the width is still slightly above $w$.

## Shape of the distribution

The area element $d^2k$ is proportional to $dx$, so for the leading Gaussian $\langle x\rangle=1$. The rms radial wave vector is $w$, each Cartesian component has rms $w/\sqrt2=1.21\ \text{nm}^{-1}$, and a fraction $1-1/e=0.632$ of the current lies inside $k<w$.

To first order the weight is $e^{-x}[1+\varepsilon(Gx+x^2/4)]$. Using $\int_0^\infty x^ne^{-x}dx=n!$,

$$
\langle x\rangle\simeq\frac{1+\varepsilon(2G+\frac32)}{1+\varepsilon(G+\frac12)}
\simeq1+\varepsilon(G+1)=1.107 .
$$

The rms wave vector is then about $1.80\ \text{nm}^{-1}$; the exact transmission gives 1.794. The rms responds more strongly than the $1/e$ point because it weights the tail.

For the fraction inside $w$, the integrals from 0 to 1 are $\int xe^{-x}dx=1-2/e$ and $\int x^2e^{-x}dx=2-5/e$. Dividing by the same normalization and keeping first order,

$$
F\simeq1-\frac1e-\frac\varepsilon e\left(G+\frac34\right)=0.601,
$$

against 0.604 from the exact transmission.

The Gaussian fails in the far tail. At $k=\kappa_0$ the exponential factor relative to $k=0$ is $e^{-2\kappa_0d(\sqrt2-1)}=e^{-9.7}$, while the Gaussian gives $e^{-11.7}$, too small by a factor of about 7. At still larger $k$ the exponent $2\kappa d$ approaches $2kd$ and grows linearly rather than quadratically. In this example $k_F$ is only three times $\kappa_0$, and the interface factor, which vanishes at $k_F$, makes the transmission fall faster near that limit. Very little current flows in the tail, but a process that selects large $k$ should not be estimated from the Gaussian.

## Sensitivity to the parameters

At leading order

$$
w\propto\phi^{1/4}m^{1/4}d^{-1/2}.
$$

A 10 % error in barrier or mass changes $w$ by about 2.5 %, although it changes $T(0)$ greatly. The correction shifts these exponents slightly. For thickness, differentiate $\ln k_{1/e}$ with $\varepsilon\propto1/d$: the exponent becomes $-0.5-0.021=-0.521$, against $-0.519$ from exact matching. The exact exponents for barrier and mass at 2 nm are 0.218 and 0.265. At 6 nm they are 0.239 and 0.254, closer to one quarter.

Thickness matters more. Exact widths at 1.8 and 2.2 nm are 1.84 and $1.66\ \text{nm}^{-1}$, about 5 % either side of the 2 nm value. The two thicknesses do not carry equal current in a non-uniform film. A patch thinner by 0.2 nm transmits more by roughly $e^{2\kappa_0\times0.2}=e^{2.3}\approx10$, so thin patches weigh heavily in the measured spread.

## What is held fixed

If the normal energy in the metal is fixed instead, the total energy rises with $k$ by $\hbar^2k^2/2M$. The barrier above the electron falls by that amount, and

$$
\kappa^2=\kappa_0^2+k^2\left(1-\frac mM\right).
$$

For $M>m$ the same expansion gives a width $w/\sqrt{1-m/M}=1.710/\sqrt{0.58}=2.25\ \text{nm}^{-1}$; exact matching gives 2.29. This describes a beam prepared with one normal energy. A Fermi sea is filled to one total energy, so the narrower width applies to it.

## A biased film

Under a voltage the barrier height varies with depth, and the exponent is $2\int\kappa\,dz$ in the semiclassical approximation. Expanding the integrand as before,

$$
2\int_0^d\sqrt{\kappa_0(z)^2+k^2}\,dz\simeq2\int_0^d\kappa_0(z)\,dz+k^2\int_0^d\frac{dz}{\kappa_0(z)},
$$

so $w^{-2}=\int dz/\kappa_0(z)$. In a uniform field $\kappa_0^2$ falls linearly from $\kappa_L^2$ to $\kappa_R^2$, and $dz=-d\;2\kappa_0\,d\kappa_0/(\kappa_L^2-\kappa_R^2)$. The integral is

$$
\int_0^d\frac{dz}{\kappa_0}=\frac{2d(\kappa_L-\kappa_R)}{\kappa_L^2-\kappa_R^2}=\frac{2d}{\kappa_L+\kappa_R}
\;\Longrightarrow\;
w^2=\frac{\kappa_L+\kappa_R}{2d}.
$$

At 1 V the far side of the barrier is 2.1 eV high and $\kappa_R=4.81\ \text{nm}^{-1}$. Then $w=\sqrt{(5.846+4.811)/4}=1.63\ \text{nm}^{-1}$, and exact matching at the Fermi level gives 1.68.

The whole current also contains electrons from below the Fermi level. They face a higher barrier and have a broader distribution. Near the Fermi level $T$ falls with decreasing energy at the rate $\beta=Cm\int dz/\kappa$, about $4\ \text{eV}^{-1}$ here, so the energy integral is roughly $T/\beta$. Since $1/\beta$ grows with $k$ as $\kappa$ does, it adds about $k^2/2\bar\kappa^2$ to the logarithm, where $\bar\kappa=5.33\ \text{nm}^{-1}$ is the mean of $\kappa_L$ and $\kappa_R$. This widens the distribution by $w^2/4\bar\kappa^2\approx2$ %. The computed width of the whole current at 300 K is $1.71\ \text{nm}^{-1}$, 1.8 % above the Fermi-level value. At 400 K and the same bias it is unchanged to this accuracy.

## Silicon as the emitter

Silicon has nearly the same barrier to the oxide, but its electrons occupy only a small range of $k$ around each valley centre. On a (100) surface two of the six valleys are centred at $k=0$, with in-plane mass $m_t=0.19$, and only these are considered here. The other four are centred at $k$ well beyond $w$, near $9.8\ \text{nm}^{-1}$, where a film that conserves $k$ transmits less by about ten orders of magnitude. Scattering that breaks this conservation weakens the suppression, so their neglect belongs to the model. A thermal population at fixed normal energy is weighted by $e^{-\hbar^2k^2/2m_tk_BT}$, whose $1/e$ half-width at 300 K is

$$
w_{\rm th}=\sqrt{26.25\times0.19\times0.0259}=0.36\ \text{nm}^{-1}.
$$

Multiplying by the transmission at fixed normal energy adds the exponents:

$$
\frac1{w_{\rm Si}^2}=\frac1{w_{\rm th}^2}+\frac{1-m/m_t}{w^2}.
$$

Here $m>m_t$, so the second term is negative. Transverse energy lowers the barrier by more than the transverse wave vector costs, and the film slightly broadens the distribution, to $0.37\ \text{nm}^{-1}$. This is less than a quarter of $w$: the supply sets the spread.

A degenerate layer of density $n$ with two spins and two such valleys in one subband fills a disc with $n=4\pi k_{F,{\rm Si}}^2/(2\pi)^2$, so $k_{F,{\rm Si}}=\sqrt{\pi n}$. At $10^{13}\ \text{cm}^{-2}=0.1\ \text{nm}^{-2}$ this is $0.56\ \text{nm}^{-1}$. It is the edge of the occupied disc at zero temperature, not a $1/e$ width, but it too is well below $w$. At 300 K and this density higher subbands are populated, and a self-consistent estimate leaves only about 70 to 80 % of the electrons in the lowest one. With all of them kept in one subband, thermal smearing gives a $1/e$ width near $0.65\ \text{nm}^{-1}$, still under $0.4\,w$.

## The model beside a real oxide

The barrier of 3.1 eV and mass of 0.42 are roughly typical for electrons entering SiO₂ from aluminium or silicon, and 2 nm is a thin gate oxide. The 1 V example has a field of 5 MV/cm, half a rough breakdown field of 10 MV/cm. Image forces, with a rough optical permittivity of 2.1, lower the barrier by 0.24 eV at mid-film; cutting the potential off at the metal band bottom, the exact zero-bias width becomes $1.73\ \text{nm}^{-1}$, a change below 1 %. That figure depends on the cutoff, which is arbitrary: cutting 5 eV below the Fermi level or at the Fermi level gives 1.71 or $1.69\ \text{nm}^{-1}$, so the image force shifts the width by up to about 3 %. The oxide dispersion matters more. If 0.42 is the band-edge mass and a two-band form with a rough 9 eV gap replaces $\phi$ by $\phi(1-\phi/9\,\text{eV})$, the width falls by roughly a tenth, to about $1.6\ \text{nm}^{-1}$. This estimate keeps the mass 0.42 in the interface condition, where a full two-band treatment would use an energy-dependent mass; matching with $m(1-\phi/9\,\text{eV})$ or $m(1-2\phi/9\,\text{eV})$ lowers the width further, to 1.56 or $1.51\ \text{nm}^{-1}$. Conservation of $k$ is also only an approximation, because the oxide is amorphous and its interfaces are rough. Roughness with a correlation length of 1.5 nm, a rough value, gives kicks of order $1/1.5=0.67\ \text{nm}^{-1}$, with a numerical factor and a tail that depend on the form of the correlation. Such kicks exceed the thermal spread from silicon and can be comparable with the metal's filtered spread. The fraction of electrons scattered is not calculated here, so the resulting change in the total spread remains open.

Most of the exact-matching results quoted here are collected in the numerical output below. It does not include the widths for other Fermi energies, for the other image-force cutoffs or for the energy-dependent matching masses.

## Values computed for the example and the checks

```
Input: d = 2.0 nm, barrier = 3.1 eV, oxide mass = 0.42 m_e
Input: metal Fermi energy (rough) = 11.7 eV, mass 1 m_e
2 m_e/hbar^2 = 26.2468 1/(eV nm^2)
kappa0 = 5.846 1/nm
Exponent 2 kappa0 d = 23.38
Exact T(0) = 2.655e-10
w^2 = kappa0/d = 2.923 1/nm^2
Gaussian 1/e half-width w = 1.710 1/nm = 0.0905 1/bohr
Pure-exponential 1/e half-width = 1.728 1/nm
Exact-matching 1/e half-width = 1.745 1/nm
Exact over Gaussian width, 2 nm = 1.0206
Exact over Gaussian width, 6 nm = 1.0071
Rms radial k, exact T = 1.794 1/nm
Current fraction inside w, exact T = 0.604
Current fraction inside w, Gaussian = 0.632
Log slopes of exact width at 2 nm (barrier, mass, d) = 0.218, 0.265, -0.519
Log slopes of exact width at 6 nm (barrier, mass, d) = 0.239, 0.254, -0.507
Metal Fermi wave vector = 17.52 1/nm
Angle in metal at k = w: 5.60 deg
Transverse energy in metal at k = w: 0.111 eV
Fixed normal energy: width formula = 2.245 1/nm
Fixed normal energy: exact width = 2.289 1/nm
Bias = 1.0 V, field = 5.0 MV/cm
Rough breakdown field = 10.0 MV/cm, reached at 2.0 V
kappa at far side under bias = 4.811 1/nm
Biased width: formula = 1.632 1/nm
Biased width: exact, Fermi level = 1.680 1/nm
Biased width: whole current, 300 K = 1.710 1/nm
Biased width: whole current, 400 K = 1.709 1/nm
Image lowering at mid-film (permittivity 2.1) = 0.238 eV
Exact width with image force, no bias = 1.733 1/nm
Exact width, two-band oxide (gap 9.0 eV) = 1.594 1/nm
Exact width at d = 1.8 nm = 1.843 1/nm
Exact width at d = 2.2 nm = 1.661 1/nm
Silicon masses: in-plane 0.19, normal 0.92 m_e; kT = 0.0259 eV
Silicon thermal supply width, 300 K = 0.359 1/nm
Silicon transmitted width: formula = 0.369 1/nm
Silicon transmitted width: exact = 0.369 1/nm
Silicon Fermi wave vector at 1e+13 cm^-2 = 0.560 1/nm
Roughness kick, correlation length 1.5 nm: 0.67 1/nm
```
